# Quasi-localised resonance of a heavy substitutional atom in a Debye host: test program

```python
"""
Result under test: in a Debye host, an atom of mass ratio mu = M'/M = 13 with
unchanged springs has a resonance near x = omega/omega_D = 1/sqrt(3(mu-1)) = 1/6,
with full width pi*x0^2/2 in x.
Symbols: eps = 1-mu; G = site Green function of the host in units 1/omega_D^2;
den = 1-eps*x^2*G; g = 3x^2 is the host density of modes per component;
mu*g/|den|^2 is the impurity spectrum. Scattering rate for impurity fraction c:
(pi/2)*c*eps^2*omega_D*x^2*g/|den|^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import ive, j0

mu = 13.0
eps = 1.0 - mu


def green(x):
    return -3 * (1 - x * np.arctanh(x)) - 1.5j * np.pi * x


def denominator(x, ratio=mu):
    return 1 - (1 - ratio) * x**2 * green(x)


def spectrum(x, ratio=mu):
    return ratio * 3 * x**2 / abs(denominator(x, ratio))**2


def peak_and_width(ratio):
    start = 1 / np.sqrt(3 * (ratio - 1))
    x = np.linspace(0.3 * start, 2 * start, 200001)
    y = spectrum(x, ratio)
    top = np.argmax(y)
    above = np.where(y >= y[top] / 2)[0]
    return x[top], x[above[-1]] - x[above[0]]


# Host Green function from its defining integral
for x in (0.1, 0.2, 0.5, 0.8):
    principal = -quad(lambda v: 3 * v**2 / (v + x), 0, 1,
                      weight="cauchy", wvar=x)[0]
    assert abs(principal - green(x).real) < 1e-7
    eta = 1e-3
    imag = quad(lambda v: (3 * v**2 / ((x + 1j * eta)**2 - v**2)).imag,
                0, 1, points=[x], limit=300)[0]
    # finite eta shifts the integral by a term of order eta
    assert abs(imag - green(x).imag) < 0.02

# Position of the resonance and its low-frequency expansion
x0 = 1 / np.sqrt(3 * (mu - 1))
root = brentq(lambda x: denominator(x).real, 0.05, 0.4)
second = brentq(lambda x: denominator(x).real, 0.5, 0.999)
assert abs(root - x0 * (1 + x0**2 / 2)) < 2 * x0**5
peak, width = peak_and_width(mu)
width_formula = np.pi * x0**2 / 2
assert abs(peak / x0 - 1) < 0.05
# corrections are of relative order (pi*x0/2)^2, about 0.07
assert abs(width / width_formula - 1) < 0.15
heavy = 1201.0
heavy_x0 = 1 / np.sqrt(3 * (heavy - 1))
heavy_peak, heavy_width = peak_and_width(heavy)
assert abs(heavy_peak / heavy_x0 - 1) < 0.005
assert abs(heavy_width / (np.pi * heavy_x0**2 / 2) - 1) < 0.01

# Only one maximum, and all spectral weight remains inside the band
grid = np.linspace(0.001, 0.999, 5000)
values = spectrum(grid)
maxima = np.sum((values[1:-1] > values[:-2]) & (values[1:-1] > values[2:]))
assert maxima == 1


def weight_below(x):
    marks = [p for p in (0.14, peak, 0.2, 0.4) if p < x]
    return quad(spectrum, 0, x, points=marks or None, limit=300)[0]


total_weight = weight_below(1.0)
assert abs(total_weight - 1) < 1e-5

# Direct diagonalization of a discretised Debye host with one heavy site
n_modes = 1600
modes = (np.arange(n_modes) + 0.5) / n_modes
site = np.sqrt(3 * modes**2 / n_modes)
site /= np.linalg.norm(site)
inv_root_mass = np.eye(n_modes) + (mu**-0.5 - 1) * np.outer(site, site)
dynamical = (inv_root_mass * modes**2) @ inv_root_mass
squares, vectors = np.linalg.eigh(dynamical)
freqs = np.sqrt(np.maximum(squares, 0))
site_weight = (site @ vectors)**2
worst = 0.0
for x in (0.10, 0.14, 0.16, 0.18, 0.22, 0.35, 0.7):
    worst = max(worst, abs(site_weight[freqs < x].sum() - weight_below(x)))
# one discrete mode near the peak carries about 0.01 of the weight
assert worst < 0.012

# Rate formula against a directly solved atomic chain (spring = mass = 1)
for k in (0.3, 0.9, 1.8):
    w, speed = 2 * np.sin(k / 2), np.cos(k / 2)
    e = np.exp(1j * k)
    # unknown r, t: continuity at the heavy site and its equation of motion
    matrix = np.array([[1, -1], [e, mu * w**2 - 2 + e]])
    r, t = np.linalg.solve(matrix, np.array([-1, -1 / e]))
    direct = speed * (abs(r)**2 + abs(t - 1)**2)
    g_chain = 1 / (np.pi * speed)
    den_sq = 1 + (eps * w * np.pi * g_chain / 2)**2
    assert abs(direct / (np.pi / 2 * eps**2 * w**2 * g_chain / den_sq) - 1) < 1e-9

# Simple cubic scalar lattice: true dispersion (spring = mass = 1)
compliance = quad(lambda s: ive(0, 2 * s)**3, 0, 20, limit=300)[0]
compliance += quad(lambda s: ive(0, 2 * s)**3, 20, np.inf, limit=300)[0]
lattice_debye = (6 * np.pi**2)**(1 / 3)
lattice_static = 1 / np.sqrt((mu - 1) * compliance) / lattice_debye
times = np.linspace(0, 1000, 50001)
kernel = j0(2 * times)**3 * np.exp(-0.01 * times)
omegas = np.linspace(0.40, 0.75, 141)
lattice_spec = []
for w in omegas:
    g_lat = -1j * simpson(kernel * np.exp(1j * (w**2 - 6) * times), x=times)
    lattice_spec.append(-w * (g_lat / (1 - eps * w**2 * g_lat)).imag)
top = int(np.argmax(lattice_spec))
assert 0 < top < len(omegas) - 1
lattice_peak = omegas[top] / lattice_debye
assert abs(lattice_peak / lattice_static - 1) < 0.10

# Halved impurity springs: compliance change checked by a direct solve
n = 11
chain = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
one = np.eye(n)
springs = (np.kron(np.kron(chain, one), one) + np.kron(np.kron(one, chain), one)
           + np.kron(np.kron(one, one), chain))
centre = (n**3 - 1) // 2
unit = np.zeros(n**3)
unit[centre] = 1
before = np.linalg.solve(springs, unit)[centre]
change = -0.5
for step in (1, -1, n, -n, n * n, -n * n):
    j = centre + step
    springs[centre, centre] += change
    springs[j, j] += change
    springs[centre, j] -= change
    springs[j, centre] -= change
after = np.linalg.solve(springs, unit)[centre]
added = -change / (6 * (1 + change))
assert abs(after - before - added) < 1e-9
soft_factor = np.sqrt(compliance / (compliance + added))

# Worked example: diamond heat spreader, rough typical values
theta, temp, kappa = 2000.0, 300.0, 2000.0
fraction, lattice_nm = 1e-5, 0.357
omega_d = const.k * theta / const.hbar
f_d = omega_d / (2 * np.pi) / 1e12
mev_d = const.k * theta / const.e * 1e3
density = 8 / (lattice_nm * 1e-9)**3
speed = omega_d / (6 * np.pi**2 * density)**(1 / 3)
im_den = abs(denominator(root).imag)
born = np.pi / 2 * fraction * eps**2 * 3 * root**4 * omega_d
rate = born / abs(denominator(root))**2
assert abs(rate / (2 * fraction * omega_d / (np.pi * 3 * root**2)) - 1) < 1e-9
heat_int = quad(lambda y: y**4 * np.exp(-y) / (1 - np.exp(-y))**2,
                0, theta / temp)[0]
heat_cap = 9 * density * const.k * (temp / theta)**3 * heat_int
anh_path = 3 * kappa / (heat_cap * speed)
anh_rate = speed / anh_path
heavy_c = 0.011
variance = heavy_c * (1 - heavy_c) / (12 + heavy_c)**2
iso_rate = np.pi / 2 * variance * 3 * root**4 * omega_d
wavelength = 2 * np.pi * speed / (root * omega_d)
overlap = fraction * density * wavelength**3
width_rate = width * omega_d
assert anh_rate < 0.05 * width_rate and overlap < 0.1

print(f"mass ratio M'/M: {mu:.0f};  eps: {eps:.0f}")
print(f"leading resonance x0 = omega/omega_D: {x0:.4f}")
print(f"next-order value x0(1+x0^2/2): {x0 * (1 + x0**2 / 2):.4f}")
print(f"zero of Re den, full Debye G: {root:.4f}")
print(f"peak of impurity spectrum, x: {peak:.4f}")
print(f"full width in x, formula: {width_formula:.4f}")
print(f"full width in x, from spectrum: {width:.4f}")
print(f"width/position, formula pi*x0/2: {np.pi * x0 / 2:.3f}")
print(f"width/position, from spectrum: {width / peak:.3f}")
print(f"|Im den| at the resonance zero: {im_den:.3f}")
print(f"second zero of Re den, x: {second:.3f}")
print(f"|Im den| at second zero: {abs(denominator(second).imag):.1f}")
print(f"number of maxima of impurity spectrum: {maxima}")
print(f"total impurity spectral weight: {total_weight:.5f}")
print(f"impurity weight below x=1/3: {weight_below(1 / 3):.3f}")
print(f"host weight below x=1/3: {(1 / 3)**3:.3f}")
print(f"largest weight difference, diagonalization: {worst:.4f}")
print(f"mass ratio {heavy:.0f}: peak/x0 = {heavy_peak / heavy_x0:.4f}")
print(f"mass ratio {heavy:.0f}: width/formula = "
      f"{heavy_width / (np.pi * heavy_x0**2 / 2):.4f}")
print(f"Debye temperature (rough input): {theta:.0f} K")
print(f"Debye frequency: {f_d:.2f} THz")
print(f"Debye energy: {mev_d:.1f} meV")
print(f"leading resonance frequency: {x0 * f_d:.2f} THz")
print(f"leading resonance energy: {x0 * mev_d:.1f} meV")
print(f"zero of Re den: {root * f_d:.2f} THz")
print(f"spectrum peak: {peak * f_d:.2f} THz")
print(f"spectrum full width: {width * f_d:.2f} THz")
print(f"impurity fraction (input): {fraction * 1e6:.0f} ppm")
print(f"lattice constant (rough input): {lattice_nm:.3f} nm")
print(f"Debye sound speed: {speed / 1e3:.1f} km/s")
print(f"Born scattering rate at zero: {born:.2e} 1/s")
print(f"full scattering rate at zero: {rate:.2e} 1/s")
print(f"enhancement over Born: {rate / born:.1f}")
print(f"impurity mean free path at zero: {speed / rate * 1e9:.0f} nm")
print(f"cubic lattice, static estimate of x: {lattice_static:.4f}")
print(f"cubic lattice, spectrum peak x: {lattice_peak:.3f}")
print(f"static frequency factor for halved springs: {soft_factor:.3f}")
print(f"temperature of use (input): {temp:.0f} K")
print(f"conductivity (rough input): {kappa:.0f} W/(m K)")
print(f"Debye heat capacity: {heat_cap / 1e6:.2f} MJ/(m3 K)")
print(f"single-lifetime path from conductivity: {anh_path * 1e9:.0f} nm")
print(f"single-lifetime rate from conductivity: {anh_rate:.2e} 1/s")
print(f"resonance width as angular rate: {width_rate:.2e} 1/s")
print(f"carbon-13 fraction (rough input): {heavy_c * 100:.1f} %")
print(f"natural-isotope rate at zero: {iso_rate:.2e} 1/s")
print(f"phonon wavelength at zero: {wavelength * 1e9:.2f} nm")
print(f"impurities per cubic wavelength: {overlap:.4f}")
print("verified")
```

It prints:

```
mass ratio M'/M: 13;  eps: -12
leading resonance x0 = omega/omega_D: 0.1667
next-order value x0(1+x0^2/2): 0.1690
zero of Re den, full Debye G: 0.1691
peak of impurity spectrum, x: 0.1634
full width in x, formula: 0.0436
full width in x, from spectrum: 0.0414
width/position, formula pi*x0/2: 0.262
width/position, from spectrum: 0.253
|Im den| at the resonance zero: 0.274
second zero of Re den, x: 0.823
|Im den| at second zero: 31.5
number of maxima of impurity spectrum: 1
total impurity spectral weight: 1.00000
impurity weight below x=1/3: 0.941
host weight below x=1/3: 0.037
largest weight difference, diagonalization: 0.0035
mass ratio 1201: peak/x0 = 0.9998
mass ratio 1201: width/formula = 0.9994
Debye temperature (rough input): 2000 K
Debye frequency: 41.67 THz
Debye energy: 172.3 meV
leading resonance frequency: 6.95 THz
leading resonance energy: 28.7 meV
zero of Re den: 7.05 THz
spectrum peak: 6.81 THz
spectrum full width: 1.73 THz
impurity fraction (input): 10 ppm
lattice constant (rough input): 0.357 nm
Debye sound speed: 12.0 km/s
Born scattering rate at zero: 1.45e+09 1/s
full scattering rate at zero: 1.94e+10 1/s
enhancement over Born: 13.4
impurity mean free path at zero: 617 nm
cubic lattice, static estimate of x: 0.1473
cubic lattice, spectrum peak x: 0.144
static frequency factor for halved springs: 0.776
temperature of use (input): 300 K
conductivity (rough input): 2000 W/(m K)
Debye heat capacity: 1.55 MJ/(m3 K)
single-lifetime path from conductivity: 323 nm
single-lifetime rate from conductivity: 3.72e+10 1/s
resonance width as angular rate: 1.08e+13 1/s
carbon-13 fraction (rough input): 1.1 %
natural-isotope rate at zero: 7.61e+07 1/s
phonon wavelength at zero: 1.70 nm
impurities per cubic wavelength: 0.0087
verified
```
